**Recoil-free fraction of a harmonic crystal and its Debye limits**

For a nucleus in a large three-dimensional harmonic crystal, the recoil-free fraction is f = exp(−k²⟨x²⟩), where k is the photon wave number and x the nuclear displacement along the photon direction. The program asserts the Bloch identity, the one-mode correlation function ⟨e^(ikx(τ)) e^(−ikx(0))⟩ and the one-mode elastic probability against matrices in a truncated number basis, and asserts that the identity fails for a quartic oscillator. It compares the Debye formula with a direct count of plane waves, and the residuals of the low- and high-temperature laws with their predicted next terms. A long-time average of the correlation function at 300 K gives 0.7595, against 0.7592 from the formula; the assertion allows for the finite averaging time. A cubic spring lattice shows an isotropic ⟨x²⟩, and its excess elastic probability falls by a factor of about 4 each time the edge length doubles. For a 15 keV photon, a mass of 60 u and a Debye temperature of 400 K, f falls from 0.916 at 0 K to 0.759 at 300 K and 0.494 at 800 K. For a 100 keV photon in the same crystal it is 0.020 at 0 K.

## Numerical verification

```python
"""Recoil-free fraction of a nucleus in a harmonic crystal.

Result under test: f = exp(-k^2 <x^2>) for a large three-dimensional crystal,
and in the Debye model, with r = E_R/(k_B theta) and t = T/theta,
  k^2 <x^2> = 6 r [1/4 + t^2 * integral_0^(1/t) u/(exp(u)-1) du]
  low t : r (3/2 + pi^2 t^2)        high t : 6 r (t + 1/(36 t))
Symbols: k photon wave number, x displacement along k, M nuclear mass,
E_R = (hbar k)^2/(2M) recoil energy of the free nucleus, theta Debye
temperature, nbar mean phonon number, kappa^2 = E_R/(hbar omega) for one mode.
Frequencies w are in units of k_B theta/hbar, times in units of its inverse.
"""
import itertools
import math
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import expm
from scipy.special import i0

# ---------- model parameters and derived quantities ----------
photon_keV, mass_u, theta = 15.0, 60.0, 400.0
mass = mass_u * const.atomic_mass


def wave_number(energy_keV):
    return energy_keV * 1e3 * const.e / (const.hbar * const.c)


def recoil_energy(energy_keV):
    return (const.hbar * wave_number(energy_keV)) ** 2 / (2 * mass)


k = wave_number(photon_keV)
r = recoil_energy(photon_keV) / (const.k * theta)
print(f"photon energy {photon_keV:.0f} keV, mass {mass_u:.0f} u, theta {theta:.0f} K")
print(f"wave number k = {k * 1e-12:.5f} 1/pm")
print(f"recoil energy E_R = {recoil_energy(photon_keV) / const.e * 1e3:.4f} meV")
print(f"k_B theta = {const.k * theta / const.e * 1e3:.3f} meV")
print(f"ratio r = E_R/(k_B theta) = {r:.5f}")

# ---------- one oscillator in a truncated number basis ----------
dim, kappa, boltz = 160, 0.6, 0.6
levels = np.arange(dim)
lower = np.diag(np.sqrt(levels[1:]), 1)
ladder_sum = lower + lower.T
prob = (1 - boltz) * boltz ** levels
nbar = boltz / (1 - boltz)
for m in (1, 2, 3, 4):
    moment = sum(p * math.perm(int(n), m) for n, p in zip(levels, prob))
    assert abs(moment / (math.factorial(m) * nbar ** m) - 1) < 1e-10
kick = expm(1j * kappa * ladder_sum)
bloch_matrix = np.sum(prob * np.diag(kick))
bloch_formula = math.exp(-kappa ** 2 * (nbar + 0.5))
assert abs(bloch_matrix - bloch_formula) < 1e-10
for phase in (0.7, 2.0, 4.5):
    turn = np.exp(1j * phase * levels)
    kick_later = turn[:, None] * kick * turn.conj()[None, :]
    corr = np.sum(prob * np.diag(kick_later @ kick.conj().T))
    xx = (nbar + 1) * np.exp(-1j * phase) + nbar * np.exp(1j * phase)
    assert abs(corr - np.exp(kappa ** 2 * (xx - 2 * nbar - 1))) < 1e-10
print(f"one mode: kappa = {kappa}, nbar = {nbar:.3f}")
print(f"  <exp(i kappa(a+a+))>: matrix {bloch_matrix.real:.8f}, "
      f"Bloch {bloch_formula:.8f}")

# a single hot mode: the elastic probability exceeds exp(-k^2<x^2>)
elastic = np.sum(prob * np.abs(np.diag(kick)) ** 2)
gauss = math.exp(-kappa ** 2 * (2 * nbar + 1))
half_sinh = math.sinh(-math.log(boltz) / 2)
assert abs(elastic - gauss * i0(kappa ** 2 / half_sinh)) < 1e-10
assert elastic > 1.05 * gauss
print(f"  elastic probability {elastic:.5f}, exp(-k^2<x^2>) {gauss:.5f}")

# control: the Bloch identity fails for a quartic oscillator
position = ladder_sum / math.sqrt(2)
quartic = 0.5
hamiltonian = np.diag(levels + 0.5) + quartic * np.linalg.matrix_power(position, 4)
energy, states = np.linalg.eigh(hamiltonian)
weight = np.exp(-(energy - energy[0]))
rho = (states * (weight / weight.sum())) @ states.T
true_mean = np.trace(rho @ expm(2j * position)).real
gauss_mean = math.exp(-2 * np.trace(rho @ position @ position))
assert abs(true_mean / gauss_mean - 1) > 0.01
print("quartic oscillator, H = p^2/2 + x^2/2 + 0.5 x^4, k_B T = 1, k = 2:")
print(f"  <exp(ikx)> = {true_mean:.5f}, Gaussian form {gauss_mean:.5f}")


# ---------- Debye model ----------
def debye_sum(t):
    """k^2<x^2>/r from the mode integral with density 3 w^2."""
    if t == 0:
        return 1.5
    return quad(lambda w: 3 * w / math.tanh(w / (2 * t)), 0, 1,
                epsabs=1e-13, epsrel=1e-13, limit=200)[0]


def low_law(t):
    return 1.5 + math.pi ** 2 * t ** 2


def high_law(t):
    return 6 * (t + 1 / (36 * t))


# count plane waves in a sphere; grid error falls as 1/radius, about 0.5 %
radius = 100
half = np.arange(radius) + 0.5
q3 = np.sqrt(half[:, None, None] ** 2 + half[:, None] ** 2 + half ** 2) / radius
q3 = q3[q3 < 1]
for t in (0.05, 0.25, 0.75, 2.0):
    closed = 6 * (0.25 + t ** 2 * quad(lambda u: u / math.expm1(u), 0, 1 / t)[0])
    assert abs(debye_sum(t) / closed - 1) < 1e-9
    counted = np.mean(1 / (q3 * np.tanh(q3 / (2 * t))))
    assert abs(counted / closed - 1) < 0.01
print(f"plane-wave count / Debye formula at T = 2 theta: {counted / closed:.4f}")

# leading corrections to both limiting laws
low_ratio = (debye_sum(0.1) - low_law(0.1)) / (-6 * 0.01 * 11 * math.exp(-10))
high_ratio = (debye_sum(3.0) - high_law(3.0)) / (-6 / (3600 * 27))
assert abs(low_ratio - 1) < 1e-3 and abs(high_ratio - 1) < 1e-2
print(f"residual / predicted next term: low T {low_ratio:.5f}, high T {high_ratio:.5f}")


# two dimensions: the thermal mode sum grows without limit, as 2 ln(radius)
def planar_mean(size):
    side = np.arange(size) + 0.5
    q_sq = (side[:, None] ** 2 + side ** 2) / size ** 2
    return np.mean(1 / q_sq[q_sq < 1])


growth = planar_mean(800) - planar_mean(400)
assert abs(growth - 2 * math.log(2)) < 0.02
print(f"2D mean of 1/w^2: growth on doubling the size {growth:.4f}, "
      f"2 ln 2 = {2 * math.log(2):.4f}")

# ---------- weight of the sharp line from the long-time average ----------
t_room = 300.0 / theta
nodes, node_weights = np.polynomial.legendre.leggauss(700)
w_nodes, w_weights = (nodes + 1) / 2, node_weights / 2
even = r * 3 * w_nodes / np.tanh(w_nodes / (2 * t_room)) * w_weights
odd = r * 3 * w_nodes * w_weights
times = np.linspace(0, 1000, 4001)
angles = np.outer(times, w_nodes)
k2_corr = np.cos(angles) @ even - 1j * (np.sin(angles) @ odd)
signal = np.exp(k2_corr - even.sum()).real
average = (signal.sum() - 0.5 * (signal[0] + signal[-1])) / (len(times) - 1)
f_room = math.exp(-r * debye_sum(t_room))
# a finite averaging time T_av leaves a relative excess of order 1/T_av
assert abs(average / f_room - 1) < 1e-3
late = np.max(np.abs(k2_corr[times >= 900])) / k2_corr[0].real
assert late < 0.01
print(f"300 K: time-averaged correlation {average:.5f}, exp(-k^2<x^2>) {f_room:.5f}")
print(f"  largest |<x(t)x(0)>|/<x^2> for omega_D t from 900 to 1000: {late:.5f}")


# ---------- spring lattice: isotropy and finite size ----------
def lattice_modes(n, z_factor=1.0):
    """Simple cubic lattice, central springs to first and second neighbours."""
    grid = 2 * np.pi * (np.arange(n) + 0.5) / n
    q = np.stack(np.meshgrid(grid, grid, grid, indexing="ij"), -1).reshape(-1, 3)
    dyn = np.zeros((len(q), 3, 3))
    for bond in itertools.product((-1, 0, 1), repeat=3):
        vec = np.array(bond)
        len_sq = int(vec @ vec)
        if len_sq in (1, 2):
            spring = 1.0 if len_sq == 1 else 0.5
            if len_sq == 1 and vec[2] != 0:
                spring *= z_factor
            factor = spring * (1 - np.cos(q @ vec))
            dyn += factor[:, None, None] * np.outer(vec, vec) / len_sq
    w_sq, vectors = np.linalg.eigh(dyn)
    w = np.sqrt(w_sq)
    return w / w.max(), vectors


def displacement_tensor(n, z_factor=1.0):
    w, vec = lattice_modes(n, z_factor)
    size = r / (w * np.tanh(w / (2 * t_room)))
    return np.einsum("qs,qas,qbs->ab", size, vec, vec) / n ** 3


cubic = displacement_tensor(12)
assert np.allclose(cubic, np.eye(3) * np.trace(cubic) / 3, atol=1e-10)
tetragonal = displacement_tensor(12, 3.0)
assert tetragonal[0, 0] / tetragonal[2, 2] > 1.05
print(f"<x^2>/<z^2>: cubic lattice {cubic[0, 0] / cubic[2, 2]:.6f}, "
      f"z springs tripled {tetragonal[0, 0] / tetragonal[2, 2]:.4f}")

direction = np.array([1.0, 2.0, 3.0]) / math.sqrt(14)
excess = []
print("spring lattice at 300 K, top frequency k_B theta/hbar:")
for n in (8, 16, 32):
    w, vec = lattice_modes(n)
    kappa_sq = r * np.einsum("a,qas->qs", direction, vec) ** 2 / (w * n ** 3)
    w_set, label = np.unique(np.round(w.ravel(), 9), return_inverse=True)
    kappa_set = np.bincount(label.ravel(), weights=kappa_sq.ravel())
    excess.append(np.sum(np.log(i0(kappa_set / np.sinh(w_set / (2 * t_room))))))
    print(f"  {n ** 3:6d} atoms: ln(elastic probability / f) = {excess[-1]:.3e}")
# doubling the edge should divide the excess by about 4 (law N^(-2/3))
for larger, smaller in zip(excess, excess[1:]):
    assert 2.5 < larger / smaller < 6
print(f"  last reduction factor {excess[1] / excess[2]:.3f}")

# ---------- worked example ----------
print("Debye crystal, 15 keV; W2 means k^2<x^2> (no unit)")
print("T (K) | <x^2> (pm^2) | W2 full | W2 low-T | W2 high-T | f full")
for temperature in (0, 20, 100, 200, 300, 400, 800):
    t = temperature / theta
    full = r * debye_sum(t)
    high = f"{r * high_law(t):9.5f}" if t > 0 else "        -"
    print(f"{temperature:5d} | {full / k ** 2 * 1e24:8.3f} | {full:.5f} | "
          f"{r * low_law(t):.5f} | {high} | {math.exp(-full):.5f}")
for temperature in (200, 400, 800):
    t = temperature / theta
    print(f"classical law 6 r T/theta at {temperature} K: {6 * r * t:.5f}, "
          f"ratio to full {6 * t / debye_sum(t):.4f}")
print(f"rms displacement: 0 K {math.sqrt(1.5 * r) / k * 1e12:.3f} pm, "
      f"300 K {math.sqrt(r * debye_sum(t_room)) / k * 1e12:.3f} pm")
hard_keV = 100.0
r_hard = recoil_energy(hard_keV) / (const.k * theta)
print(f"{hard_keV:.0f} keV photon: E_R = "
      f"{recoil_energy(hard_keV) / const.e * 1e3:.3f} meV")
print(f"  f at 0 K = {math.exp(-1.5 * r_hard):.5f}, "
      f"f at 300 K = {math.exp(-r_hard * debye_sum(t_room)):.3e}")
print("all assertions hold")
```

Output:

```
photon energy 15 keV, mass 60 u, theta 400 K
wave number k = 0.07602 1/pm
recoil energy E_R = 2.0129 meV
k_B theta = 34.469 meV
ratio r = E_R/(k_B theta) = 0.05840
one mode: kappa = 0.6, nbar = 1.500
  <exp(i kappa(a+a+))>: matrix 0.48675226, Bloch 0.48675226
  elastic probability 0.36684, exp(-k^2<x^2>) 0.23693
quartic oscillator, H = p^2/2 + x^2/2 + 0.5 x^4, k_B T = 1, k = 2:
  <exp(ikx)> = 0.42067, Gaussian form 0.44357
plane-wave count / Debye formula at T = 2 theta: 0.9956
residual / predicted next term: low T 1.00002, high T 0.99811
2D mean of 1/w^2: growth on doubling the size 1.3861, 2 ln 2 = 1.3863
300 K: time-averaged correlation 0.75952, exp(-k^2<x^2>) 0.75916
  largest |<x(t)x(0)>|/<x^2> for omega_D t from 900 to 1000: 0.00121
<x^2>/<z^2>: cubic lattice 1.000000, z springs tripled 1.5482
spring lattice at 300 K, top frequency k_B theta/hbar:
     512 atoms: ln(elastic probability / f) = 4.129e-04
    4096 atoms: ln(elastic probability / f) = 1.102e-04
   32768 atoms: ln(elastic probability / f) = 2.708e-05
  last reduction factor 4.068
Debye crystal, 15 keV; W2 means k^2<x^2> (no unit)
T (K) | <x^2> (pm^2) | W2 full | W2 low-T | W2 high-T | f full
    0 |   15.159 | 0.08760 | 0.08760 |         - | 0.91613
   20 |   15.408 | 0.08904 | 0.08904 |   0.21217 | 0.91481
  100 |   21.043 | 0.12159 | 0.12362 |   0.12653 | 0.88551
  200 |   33.560 | 0.19393 | 0.23168 |   0.19466 | 0.82372
  300 |   47.684 | 0.27554 | 0.41179 |   0.27576 | 0.75916
  400 |   62.304 | 0.36002 | 0.66395 |   0.36011 | 0.69766
  800 |  122.112 | 0.70561 | 2.39300 |   0.70563 | 0.49380
classical law 6 r T/theta at 200 K: 0.17519, ratio to full 0.9034
classical law 6 r T/theta at 400 K: 0.35038, ratio to full 0.9732
classical law 6 r T/theta at 800 K: 0.70076, ratio to full 0.9931
rms displacement: 0 K 3.893 pm, 300 K 6.905 pm
100 keV photon: E_R = 89.462 meV
  f at 0 K = 0.02038, f at 300 K = 4.804e-06
all assertions hold
```
